# Why an 11 percent rise in density of states can trigger ferromagnetism: a program that tests the result

```python
"""
Stoner model of a paramagnetic metal close to ferromagnetism.
Result under test: with enhancement S = 1/(1 - I*N), the paramagnet becomes
unstable to a small uniform moment at fixed I when N rises by the fraction
1/(S - 1) (1/9 for S = 10).
  N : Fermi-level density of states per eV, atom and spin
  I : exchange parameter in eV; exchange energy per atom is -I*m**2/4
  m : n_up - n_down per atom (moment in Bohr magnetons for g = 2)
Model band: semi-ellipse with five states per spin and half-width D (eV).
'narrowing' is the factor by which D is divided, at fixed electron number.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

MU_B = physical_constants["Bohr magneton in eV/T"][0]
K_B = physical_constants["Boltzmann constant in eV/K"][0]
STATES = 5.0


def dos(energy, D):
    return 2*STATES/(np.pi*D**2)*np.sqrt(max(D**2 - energy**2, 0.0))


def count(energy, D):
    """Electrons per spin below the given energy at zero temperature."""
    angle = np.arccos(np.clip(energy/D, -1.0, 1.0))
    return STATES*(1 - (angle - np.sin(angle)*np.cos(angle))/np.pi)


def level(n, D):
    """Fermi level of one spin that holds n electrons."""
    target = np.pi*max(1 - n/STATES, 0.0)
    angle = brentq(lambda t: t - np.sin(t)*np.cos(t) - target,
                   0.0, np.pi, xtol=1e-15)
    return D*np.cos(angle)


def band_energy(n, D):
    """Summed one-electron energy of one spin that holds n electrons."""
    e = level(n, D)
    return -2*STATES/(3*np.pi*D**2)*max(D**2 - e**2, 0.0)**1.5


def band_cost(m, D, n):
    return (band_energy(n + m/2, D) + band_energy(n - m/2, D)
            - 2*band_energy(n, D))


# ---- example parameters (round, rough regime of palladium) ----
N0 = 1.15
S0 = 10.0
holes_per_spin = 0.18
n0 = STATES - holes_per_spin
I = (1 - 1/S0)/N0
D0 = dos(level(n0, 1.0), 1.0)/N0
EF = level(n0, D0)

# closed forms of the band against quadrature of the density of states
assert abs(quad(dos, -D0, EF, args=(D0,))[0] - n0) < 1e-6
assert abs(quad(lambda e: e*dos(e, D0), -D0, EF)[0]
           - band_energy(n0, D0)) < 1e-6
assert abs(dos(EF, D0) - N0) < 1e-10

# ---- thermal occupation by Gauss quadrature in the band angle ----
nodes, weights = np.polynomial.legendre.leggauss(600)
theta = np.pi*(nodes + 1)/2
angle_weight = weights*np.pi/2*2*STATES/np.pi*np.sin(theta)**2


def count_thermal(mu, D, kT):
    return float(np.sum(angle_weight*expit((mu - D*np.cos(theta))/kT)))


def thermal_dos(D, kT):
    """Density of states averaged with -df/dE at fixed electron number."""
    e = level(n0, D)
    mu = brentq(lambda x: count_thermal(x, D, kT) - n0, e - 0.1, e + 0.1,
                xtol=1e-14)
    f = expit((mu - D*np.cos(theta))/kT)
    return float(np.sum(angle_weight*f*(1 - f))/kT)


def moment(tesla, D, exchange, kT=0.0):
    """Self-consistent moment from spin populations in a magnetic field."""
    def population(mu):
        return count_thermal(mu, D, kT) if kT > 0 else count(mu, D)
    e = level(n0, D)

    def mismatch(m):
        shift = MU_B*tesla + exchange*m/2
        mu = brentq(lambda x: population(x + shift) + population(x - shift)
                    - 2*n0, e - 0.1, e + 0.1, xtol=1e-14)
        return population(mu + shift) - population(mu - shift) - m
    return brentq(mismatch, 0.0, 0.1, xtol=1e-14)


# ---- enhancement, before and after a rise of N ----
small_field = 0.01
rises = [0.0, 0.05, 0.10]
S_direct = []
for x in rises:
    D = D0/(1 + x)
    S_direct.append(moment(small_field, D, I)/moment(small_field, D, 0.0))
    assert abs(S_direct[-1]*(1 - I*N0*(1 + x)) - 1) < 2e-3
m_bare = moment(1.0, D0, 0.0)
m_enhanced = moment(1.0, D0, I)
assert abs(m_bare/(2*MU_B*N0) - 1) < 1e-3


# ---- threshold from the energy, for several enhancements ----
def critical_narrowing(exchange):
    h = 0.002
    return brentq(lambda s: 4*band_cost(h, D0/s, n0)/h**2 - exchange,
                  1.0, 2.0)


thresholds = {}
for S in (5.0, 9.0, 10.0, 11.0, 20.0):
    thresholds[S] = critical_narrowing((1 - 1/S)/N0) - 1
    assert abs(thresholds[S] - 1/(S - 1)) < 1e-4
x_c = thresholds[S0]
x_weaker_I = critical_narrowing(0.99*I) - 1

# second route: remove electrons from a rigid band
n_crit = brentq(lambda n: 4*band_cost(0.002, D0, n)/0.002**2 - I, 4.0, n0)
rise_rigid = dos(level(n_crit, D0), D0)/N0 - 1
assert abs(rise_rigid - 1/(S0 - 1)) < 1e-4

# spontaneous moment by direct minimization on both sides of the threshold
m_grid = np.arange(0.0, 2*holes_per_spin, 0.001)


def spontaneous(x):
    total = [band_cost(m, D0/(1 + x), n0) - I*m**2/4 for m in m_grid]
    return m_grid[int(np.argmin(total))]


m_below, m_above = spontaneous(0.10), spontaneous(0.12)
assert m_below == 0.0 and m_above > 0.05

# ---- quartic energy term ----
slope = -EF/(D0**2 - EF**2)              # N'/N
curve = -D0**2/(D0**2 - EF**2)**2        # N''/N
b4 = (3*slope**2 - curve)/(192*N0**3)
b4_direct = (band_cost(0.02, D0, n0) - 0.02**2/(4*N0))/0.02**4
assert abs(b4_direct/b4 - 1) < 0.03      # next order is (m/0.36)**2

# ---- dip at the Fermi level: first-order transition comes earlier ----
w = 0.2


def dip_dos(e):
    return N0*(1 + 0.5*(e/w)**2)


splits = np.linspace(0.01, 1.0, 100)*w
ratio = []
for h in splits:
    m_dip = 2*quad(dip_dos, 0, h)[0]
    cost = 2*quad(lambda e: e*dip_dos(e), 0, h)[0]
    ratio.append(4*cost/m_dip**2/I)
x_dip_local = ratio[0] - 1
x_dip_first = min(ratio) - 1
assert abs(x_dip_local - 1/(S0 - 1)) < 1e-3
assert 0 < x_dip_first < 0.5*x_dip_local

# ---- temperature ----
kT_low = K_B*100
sommerfeld = np.pi**2/6*kT_low**2*(curve - slope**2)
assert abs((thermal_dos(D0, kT_low)/N0 - 1)/sommerfeld - 1) < 0.03
thermal = {}
for T in (300.0, 378.0):
    kT = K_B*T
    NT = thermal_dos(D0, kT)
    ST = moment(small_field, D0, I, kT)/moment(small_field, D0, 0.0, kT)
    assert abs(ST*(1 - I*NT) - 1) < 1e-3
    xT = brentq(lambda s: I*thermal_dos(D0/s, kT) - 1, 1.0, 1.5) - 1
    leading = np.pi**2/6*kT**2*(curve - slope**2)
    thermal[T] = (NT/N0 - 1, leading, ST, xT)
    assert xT > x_c

# ---- static isotropic spin fluctuation of fixed amplitude ----
delta = 0.1
e_up, e_dn = level(n0 + delta/2, D0), level(n0 - delta/2, D0)
first = (e_up - e_dn)/2
second = (1/dos(e_up, D0) + 1/dos(e_dn, D0))/4
stiffness = (second + 2*first/delta)/3
cosines, cos_weights = np.polynomial.legendre.leggauss(12)


def averaged_cost(M):
    lengths = np.sqrt(M**2 + delta**2 + 2*M*delta*cosines)
    return sum(wt/2*band_cost(r, D0, n0)
               for wt, r in zip(cos_weights, lengths))


M = 0.005
stiffness_direct = 2*(averaged_cost(M) - averaged_cost(0.0))/M**2
assert abs(stiffness_direct/stiffness - 1) < 1e-3
x_fluct = 2*stiffness/I - 1
x_fluct_leading = 1/(I*N0) + 40/3*b4*delta**2/I - 1
assert x_fluct > x_c
assert abs((x_fluct_leading - x_c)/(x_fluct - x_c) - 1) < 0.3

# ---- output ----
print(f"N, input: {N0:.2f} states/(eV atom spin)")
print(f"S, input: {S0:.0f}")
print(f"d holes per atom, input: {2*holes_per_spin:.2f}")
print(f"I*N: {I*N0:.3f}")
print(f"I: {I:.4f} eV")
print(f"model band full width: {2*D0:.3f} eV")
print(f"Fermi level below band top: {D0 - EF:.3f} eV")
print(f"moment in 1 T, no exchange: {m_bare:.3e} mu_B/atom")
print(f"moment in 1 T, with exchange: {m_enhanced:.3e} mu_B/atom")
for x, s in zip(rises, S_direct):
    print(f"S from populations, N raised {100*x:.0f} %: {s:.2f}")
print(f"S by formula, N raised 11 %: {1/(1 - 1.11*I*N0):.0f}")
print(f"critical rise of N, narrowing: {100*x_c:.2f} %")
print(f"critical N: {N0*(1 + x_c):.4f} states/(eV atom spin)")
print(f"band width reduction there: {100*(1 - 1/(1 + x_c)):.2f} %")
print(f"critical rise of N, rigid band: {100*rise_rigid:.2f} %")
print(f"  electrons removed: {2*(n0 - n_crit):.3f} per atom")
print(f"  Fermi level lowered: {EF - level(n_crit, D0):.4f} eV")
for S in (5.0, 9.0, 11.0, 20.0):
    print(f"critical rise for S = {S:.0f}: {100*thresholds[S]:.2f} %")
print(f"spontaneous moment at +10 %: {m_below:.3f} mu_B/atom")
print(f"spontaneous moment at +12 %: {m_above:.3f} mu_B/atom")
print(f"N'/N: {slope:.3f} 1/eV")
print(f"N''/N: {curve:.3f} 1/eV^2")
print(f"quartic coefficient b: {b4:.4f} eV")
print(f"dip model half-width: {w:.2f} eV")
print(f"dip: N at edge over N at centre: {dip_dos(w)/N0:.2f}")
print(f"dip: rise to first-order onset: {100*x_dip_first:.2f} %")
print(f"dip: rise to local instability: {100*x_dip_local:.2f} %")
for T, (change, lead, ST, xT) in thermal.items():
    print(f"{T:.0f} K: change of thermal N: {100*change:.2f} %")
    print(f"{T:.0f} K: leading-order change: {100*lead:.2f} %")
    print(f"{T:.0f} K: S: {ST:.2f}")
    print(f"{T:.0f} K: critical rise of N, narrowing: {100*xT:.2f} %")
print(f"fluctuation amplitude, assumed: {delta:.2f} mu_B")
print(f"critical rise with fluctuation, narrowing: {100*x_fluct:.2f} %")
print(f"  same, quartic term only: {100*x_fluct_leading:.2f} %")
print(f"critical rise if I falls 1 %: {100*x_weaker_I:.2f} %")
print("OK")
```

Running it gives:

```
N, input: 1.15 states/(eV atom spin)
S, input: 10
d holes per atom, input: 0.36
I*N: 0.900
I: 0.7826 eV
model band full width: 2.966 eV
Fermi level below band top: 0.231 eV
moment in 1 T, no exchange: 1.331e-04 mu_B/atom
moment in 1 T, with exchange: 1.331e-03 mu_B/atom
S from populations, N raised 0 %: 10.00
S from populations, N raised 5 %: 18.18
S from populations, N raised 10 %: 100.00
S by formula, N raised 11 %: 1000
critical rise of N, narrowing: 11.11 %
critical N: 1.2778 states/(eV atom spin)
band width reduction there: 10.00 %
critical rise of N, rigid band: 11.11 %
  electrons removed: 0.147 per atom
  Fermi level lowered: 0.0606 eV
critical rise for S = 5: 25.00 %
critical rise for S = 9: 12.50 %
critical rise for S = 11: 10.00 %
critical rise for S = 20: 5.26 %
spontaneous moment at +10 %: 0.000 mu_B/atom
spontaneous moment at +12 %: 0.118 mu_B/atom
N'/N: -1.982 1/eV
N''/N: -5.513 1/eV^2
quartic coefficient b: 0.0593 eV
dip model half-width: 0.20 eV
dip: N at edge over N at centre: 1.50
dip: rise to first-order onset: 2.04 %
dip: rise to local instability: 11.11 %
300 K: change of thermal N: -1.10 %
300 K: leading-order change: -1.04 %
300 K: S: 9.10
300 K: critical rise of N, narrowing: 12.71 %
378 K: change of thermal N: -1.81 %
378 K: leading-order change: -1.65 %
378 K: S: 8.60
378 K: critical rise of N, narrowing: 13.86 %
fluctuation amplitude, assumed: 0.10 mu_B
critical rise with fluctuation, narrowing: 12.17 %
  same, quartic term only: 12.12 %
critical rise if I falls 1 %: 12.23 %
OK
```
